# Inferring a linewidth correlation length from two averaging lengths: verification in Python

```python
"""
Result under test: if the local line width has covariance
    C(s) = sigma^2 exp(-|s|/xi),
the variance of its mean over length L is
    V(L) = sigma^2 f(L/xi),  f(u) = 2 (u - 1 + exp(-u)) / u^2,
and a ratio V(40 nm)/V(20 nm) = 0.772 implies xi = 20 nm (two figures).
Symbols: sigma = standard deviation of local width (nm), xi = 1/e
correlation length (nm), L = averaging length (nm), u = L/xi,
R = V(2L)/V(L), rho = correlation of two adjacent means over L.
"""
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

SHORT, LONG = 20.0, 40.0       # averaging lengths, nm
OBSERVED = 0.772              # given variance ratio
SIGMA = 1.5                   # local width variation, nm
NOISE, PITCH = 1.0, 1.0       # row noise and row pitch, nm
OFFSET = 0.3                  # line-to-line width offset, nm
LINE = 2000.0                 # length used for mean subtraction, nm
HURST = 0.7                   # roughness exponent of smoother edge


# ---------- derived formulas ----------
def g(u):
    return u + np.expm1(-u)


def f(u):
    return 2 * g(u) / u**2


def ratio(u):
    return f(2 * u) / f(u)


def h(u):
    return -u * np.expm1(-u) / g(u)


def slope(u):
    """dR / d ln xi"""
    return ratio(u) * (h(u) - h(2 * u))


def rho_formula(u):
    return np.expm1(-u)**2 / (2 * g(u))


# ---------- direct evaluation from the definition ----------
def variance_direct(length, xi, power=1.0):
    """Double integral over the square, for unit local variance."""
    def kernel(y, x):
        return math.exp(-(abs(x - y) / xi)**power)

    def inner(x):
        left = quad(kernel, 0, x, args=(x,), epsabs=1e-10)[0]
        right = quad(kernel, x, length, args=(x,), epsabs=1e-10)[0]
        return left + right
    return quad(inner, 0, length, epsabs=1e-8)[0] / length**2


def ratio_direct(xi, power=1.0):
    return (variance_direct(LONG, xi, power)
            / variance_direct(SHORT, xi, power))


for length, xi in [(20, 20), (40, 20), (20, 3), (35, 90)]:
    assert abs(variance_direct(length, xi) - f(length / xi)) < 1e-7

# reduction of the double integral to one over the separation
for power in (1.0, 2 * HURST):
    single = 2 / LONG**2 * quad(
        lambda s: (LONG - s) * math.exp(-(s / 17.0)**power), 0, LONG)[0]
    assert abs(single - variance_direct(LONG, 17.0, power)) < 1e-7

# correlation of adjacent means, and its link with the variance ratio
for xi in (8.0, 20.0, 60.0):
    cross = quad(lambda x: quad(
        lambda y: math.exp(-(y - x) / xi), SHORT, LONG)[0],
        0, SHORT)[0] / SHORT**2
    rho_direct = cross / variance_direct(SHORT, xi)
    assert abs(rho_direct - rho_formula(SHORT / xi)) < 1e-7
    assert abs((1 + rho_direct) / 2 - ratio_direct(xi)) < 1e-7

# monotonic fall and both limits, from the definition
u_grid = np.geomspace(0.02, 40, 22)
r_grid = np.array([ratio_direct(SHORT / u) for u in u_grid])
assert np.all(np.diff(r_grid) < 0)
assert abs(r_grid[0] - 1) < 0.01 and abs(r_grid[-1] - 0.5) < 0.01
# the two inequalities used in the uniqueness proof
assert np.all(np.diff(h(u_grid)) < 0)
assert np.all(h(u_grid) > 1 + u_grid / np.expm1(u_grid))

# ---------- inversion ----------
def infer(target):
    return brentq(lambda xi: ratio(SHORT / xi) - target, 2, 400)


xi_root = infer(OBSERVED)
xi_low, xi_high = infer(OBSERVED - 0.0005), infer(OBSERVED + 0.0005)
xi_direct = brentq(lambda xi: ratio_direct(xi) - OBSERVED, 5, 100)
assert abs(xi_root - xi_direct) < 1e-4
assert round(ratio_direct(20.0), 3) == OBSERVED
assert xi_low < 20.0 < xi_high
assert round(xi_low) == round(xi_high) == 20

step = 0.01
slope_direct = (ratio_direct(20 * math.exp(step))
                - ratio_direct(20 * math.exp(-step))) / (2 * step)
assert abs(slope_direct - slope(1.0)) < 1e-4

# ---------- sampling error, by simulation of random widths ----------
r20, s20 = ratio(1.0), slope(1.0)
segments = math.ceil((2 * r20 * (1 - r20) / (0.10 * s20))**2)
std_r = 2 * r20 * (1 - r20) / math.sqrt(segments)
experiments = 1500
rng = np.random.default_rng(7)
count = segments * experiments
decay = math.exp(-1.0 / 20.0)          # step of 1 nm, xi = 20 nm
width = rng.standard_normal(count)
halves = []
for half in range(2):
    total = 0.5 * width
    for k in range(20):
        width = (decay * width
                 + math.sqrt(1 - decay**2) * rng.standard_normal(count))
        total += width if k < 19 else 0.5 * width
    halves.append((total / 20).reshape(experiments, segments))
first, second = halves
var_long = np.mean(((first + second) / 2)**2, axis=1)
var_short = np.mean((first**2 + second**2) / 2, axis=1)
r_sim = var_long / var_short
xi_table = np.geomspace(2, 400, 4000)
xi_sim = np.interp(r_sim, ratio(SHORT / xi_table), xi_table)
spread_xi = np.std(xi_sim) / 20
assert abs(var_long.mean() / var_short.mean() - r20) < 0.003
assert abs(np.std(r_sim) / std_r - 1) < 0.08   # finite simulation
assert abs(spread_xi / 0.10 - 1) < 0.15        # curvature of xi(R)

# ---------- neglected effects ----------
def ratio_noise(xi):
    return ((SIGMA**2 * f(LONG / xi) + NOISE**2 * PITCH / LONG)
            / (SIGMA**2 * f(SHORT / xi) + NOISE**2 * PITCH / SHORT))


def ratio_offset(xi):
    return ((SIGMA**2 * f(LONG / xi) + OFFSET**2)
            / (SIGMA**2 * f(SHORT / xi) + OFFSET**2))


def ratio_centred(xi):
    return ((f(LONG / xi) - f(LINE / xi))
            / (f(SHORT / xi) - f(LINE / xi)))


# explicit covariance matrices of rows 1 nm apart
rows = np.arange(int(LINE / PITCH)) * PITCH
cov = np.exp(-np.abs(rows[:, None] - rows[None, :]) / 20.0)
n_long, n_short = int(LONG / PITCH), int(SHORT / PITCH)
small = SIGMA**2 * cov[:n_long, :n_long]


def matrix_ratio(matrix):
    return matrix.mean() / matrix[:n_short, :n_short].mean()


noisy = matrix_ratio(small + NOISE**2 * np.eye(n_long))
shifted = matrix_ratio(small + OFFSET**2)
assert abs(noisy - ratio_noise(20.0)) < 1e-3     # finite row pitch
assert abs(shifted - ratio_offset(20.0)) < 1e-3


def centred_variance(n_rows):
    n_win = len(rows) // n_rows
    means = cov.reshape(n_win, n_rows, n_win, n_rows).mean(axis=(1, 3))
    remove = np.eye(n_win) - 1.0 / n_win
    return np.trace(remove @ means @ remove) / n_win


centred = centred_variance(n_long) / centred_variance(n_short)
assert abs(centred - ratio_centred(20.0)) < 1e-3

xi_noise = brentq(lambda x: ratio_noise(x) - OBSERVED, 8, 100)
xi_offset = brentq(lambda x: ratio_offset(x) - OBSERVED, 8, 100)
xi_centred = brentq(lambda x: ratio_centred(x) - OBSERVED, 8, 100)
xi_smooth = brentq(
    lambda x: ratio_direct(x, 2 * HURST) - OBSERVED, 8, 100, xtol=1e-6)
assert xi_noise > xi_root and xi_centred > xi_root
assert xi_offset < xi_root

# ---------- printed numbers ----------
v_short, v_long = SIGMA**2 * f(1.0), SIGMA**2 * f(2.0)
print(f"averaging lengths: {SHORT:.0f} and {LONG:.0f} nm")
print(f"given variance ratio: {OBSERVED:.3f}")
print(f"local width sigma: {SIGMA:.2f} nm")
print("-- values at xi = 20 nm --")
print(f"f(1) = {f(1.0):.5f}, f(2) = {f(2.0):.5f}")
print(f"f(1), f(2) by double integral: {variance_direct(20, 20):.5f}, "
      f"{variance_direct(40, 20):.5f}")
print(f"variance of mean, 20 nm: {v_short:.4f} nm^2")
print(f"variance of mean, 40 nm: {v_long:.4f} nm^2")
print(f"std of mean, 20 nm: {math.sqrt(v_short):.3f} nm")
print(f"std of mean, 40 nm: {math.sqrt(v_long):.3f} nm")
print(f"ratio R(1): {r20:.5f}")
print(f"correlation of adjacent means: {rho_formula(1.0):.5f}")
print("-- inversion --")
print(f"xi for ratio exactly 0.7720: {xi_root:.3f} nm")
print(f"same, by double integrals: {xi_direct:.3f} nm")
print(f"xi for ratios 0.7715 to 0.7725: {xi_low:.3f} to {xi_high:.3f} nm")
print(f"xi to two figures: {xi_root:.0f} nm")
print("-- sensitivity and sampling at xi = 20 nm --")
print(f"h(1) = {h(1.0):.5f}, h(2) = {h(2.0):.5f}")
print(f"dR/d ln xi: {s20:.5f}; finite difference: {slope_direct:.5f}")
print(f"xi change for 1% change of R: {r20 / s20:.2f} %")
print(f"independent segments for 10% error of xi: {segments}")
print(f"std of R, formula: {std_r:.5f}; simulated: {np.std(r_sim):.5f}")
print(f"simulated relative spread of xi: {100 * spread_xi:.1f} %")
print(f"simulated experiments: {experiments}")
print("-- largest xi giving ratio 0.772 if one neglected effect is present --")
for label, value in [
        (f"row noise {NOISE:.1f} nm, pitch {PITCH:.1f} nm", xi_noise),
        (f"line offset {OFFSET:.1f} nm", xi_offset),
        (f"mean subtracted over {LINE:.0f} nm", xi_centred),
        (f"smoother covariance, H = {HURST:.1f}", xi_smooth)]:
    change = 100 * (value / xi_root - 1)
    print(f"{label}: {value:.2f} nm ({change:+.1f} %)")
print("success")
```

Printed output:

```
averaging lengths: 20 and 40 nm
given variance ratio: 0.772
local width sigma: 1.50 nm
-- values at xi = 20 nm --
f(1) = 0.73576, f(2) = 0.56767
f(1), f(2) by double integral: 0.73576, 0.56767
variance of mean, 20 nm: 1.6555 nm^2
variance of mean, 40 nm: 1.2773 nm^2
std of mean, 20 nm: 1.287 nm
std of mean, 40 nm: 1.130 nm
ratio R(1): 0.77154
correlation of adjacent means: 0.54308
-- inversion --
xi for ratio exactly 0.7720: 20.061 nm
same, by double integrals: 20.061 nm
xi for ratios 0.7715 to 0.7725: 19.995 to 20.128 nm
xi to two figures: 20 nm
-- sensitivity and sampling at xi = 20 nm --
h(1) = 1.71828, h(2) = 1.52319
dR/d ln xi: 0.15052; finite difference: 0.15052
xi change for 1% change of R: 5.13 %
independent segments for 10% error of xi: 549
std of R, formula: 0.01505; simulated: 0.01531
simulated relative spread of xi: 10.2 %
simulated experiments: 1500
-- largest xi giving ratio 0.772 if one neglected effect is present --
row noise 1.0 nm, pitch 1.0 nm: 21.18 nm (+5.6 %)
line offset 0.3 nm: 18.45 nm (-8.0 %)
mean subtracted over 2000 nm: 20.93 nm (+4.3 %)
smoother covariance, H = 0.7: 21.95 nm (+9.4 %)
success
```
